# Corners with a bending energy: solution key

**Problem.** A model for the oxygen-induced faceting of W(111) has straight parallel ridges of profile $h(x)$ with slope $p=h'=\tan\theta$, where $\theta$ is the tilt from the mean (111) plane and $|\theta|<\pi/2$. Adsorbed oxygen, at fixed temperature and chemical potential, enters through the surface free energy $\gamma(\theta)$. Energies are per unit length along the ridges. The assumed form is

$$F(p)=\gamma(\theta)\sqrt{1+p^2},\qquad \gamma=\gamma_0(1+\varepsilon\cos4\theta),\qquad \varepsilon>1/15 .$$

The common tangent rule assumes that the integrand contains no $h''$. Find where this enters, derive the first correction when it is dropped, and evaluate it.

## (a) Where the assumption enters

Let a corner of a minimiser of $\int F(h')\,dx$ move by $(\delta x,\delta y)$. On each side the Euler equation removes the integral terms, and the end terms leave

$$\delta J=-[F_p]\,\delta y-[F-pF_p]\,\delta x ,$$

where $[\,\cdot\,]$ is the right value minus the left value. Both displacements are free, so both jumps vanish: the two slopes share a tangent of $F$. The assumption enters twice. A jump of $p$ costs nothing, and the end terms contain no $h''$.

For the given $\gamma$, set $u=1+p^2$. Then

$$F'(p)=\gamma_0\,p\,u^{-5/2}Q(u),\qquad Q(u)=(1+\varepsilon)u^2+8\varepsilon u-24\varepsilon ,$$

$$F''(p)=(\gamma+\gamma'')\cos^3\theta=\gamma_0(1-15\varepsilon\cos4\theta)\cos^3\theta .$$

Since $Q(1)=1-15\varepsilon<0$ and $Q$ increases for $u>0$, $F$ has its minima at $\pm p_*$, with

$$1+p_*^2=\frac{\sqrt{24\varepsilon+40\varepsilon^2}-4\varepsilon}{1+\varepsilon}.$$

The common tangent is horizontal and touches $F$ at $\pm p_*$. The orientations with $|p|<p_*$ are missing.

## (b) The first correction

Add a bending term with constant $\kappa>0$:

$$J=\int\left[F(p)+\frac{\kappa}{2}p'^2\right]dx .$$

A jump of $p$ now has infinite energy, so the corner is rounded. The Euler equation integrates once to $F_p-\kappa p''=c$. Multiplication by $p'$ and a second integration give

$$F(p)-cp-\frac{\kappa}{2}p'^2=b .$$

For an isolated corner, $p'$ and $p''$ vanish far away on both sides. Both limiting slopes then satisfy $F_p=c$ and $F-pF_p=b$, so they still obey the common tangent rule. What changes is the energy.

Take a ridge pattern of period $\Lambda$ whose slope swings between $-q$ and $q$, with $0<q<p_*$. At both turning points $p'=0$, and $F$ is even, so $c=0$. Define $W(p)=F(p)-F(p_*)\ge0$ and $w=W(q)$. Then $\kappa p'^2/2=W-w$, and

$$\Lambda=4\int_0^q\sqrt{\frac{\kappa}{2(W-w)}}\,dp .$$

The excess energy of one period over $F(p_*)\Lambda$ is

$$E=\int_0^\Lambda\left(W+\frac{\kappa}{2}p'^2\right)dx
=w\Lambda+4\int_0^q\sqrt{2\kappa(W-w)}\,dp .$$

At $p_*$, $Q=0$ and $Q'>0$, hence $F''(p_*)>0$. As $q\to p_*$, $w$ therefore vanishes as $(p_*-q)^2$ while $\Lambda$ grows as $\ln[1/(p_*-q)]$. So $w\Lambda\to0$ and $E\to2\sigma$, with

$$\sigma=\int_{-p_*}^{p_*}\sqrt{2\kappa W(p)}\,dp .$$

Each period has two corners, so $\sigma$ is the energy of one corner. The mean energy per projected length is

$$\boxed{\;\frac{J}{\Lambda}=F(p_*)+\frac{2\sigma}{\Lambda}+o(1/\Lambda)\;}$$

The second term is the first correction to the common tangent value.

## (c) Size in the faceting model

Write $\kappa=\gamma_0\ell^2$. The assumed parameters are $\varepsilon$ = 0.1 and $\ell$ = 0.5 nm; the results belong to this model. The factor $\gamma_0$ cancels from the ratios below.

The pattern to be evaluated has steepest slope $q/p_*$ = 0.98. The substitution $p=q\sin t$ removes the end-point singularity of the integral for $\Lambda$.

| Quantity | Value |
|---|---|
| common tangent slope $p_*$ | 0.397 |
| facet tilt $\theta_*$ | 21.7° |
| faceting gain $[F(0)-F(p_*)]/\gamma_0$ | 0.0177 |
| corner energy $\sigma/(\gamma_0\ell)$ | 0.0975 |
| period $\Lambda$ | 11.9 nm |
| first correction $2\sigma/(\gamma_0\Lambda)$ | 0.00816 |
| full excess $E/(\gamma_0\Lambda)$ | 0.00816 |

The first correction exceeds the full excess by 0.027 %. Relative to the gain that the common tangent rule predicts for faceting the flat surface, it is

$$\frac{2\sigma}{\Lambda\,[F(0)-F(p_*)]}=\ $$ 0.461.

**Answer.** At this period the corners cancel 46.1 % of the predicted faceting gain, while the steepest slope falls short of the common tangent slope by 2.0 %.